# Square-root field dependence of one-dimensional drift among frozen random dipoles: test program

```python
# RESULT UNDER TEST
# Overdamped 1D drift in a Gaussian energy landscape U made by frozen dipoles:
#   mu0/mu = beta F Int_0^inf dy exp(-beta F y + beta^2 [C(0)-C(y)])
#   C(y) = A erf(y/2b)/y,  A = (4 pi/3) n [e p/(4 pi eps0 eps)]^2
# and, in a window of field, the saddle-point law
#   ln(mu/mu0) = -s^2 + z - (1/2) ln(pi z/2),  z = 2 beta^1.5 sqrt(A F)
# SYMBOLS: beta = 1/kT, F = force eE, b = rms width of the carrier cloud,
# a = sqrt(pi) b, sigma^2 = C(0) = A/a, s = beta sigma, n = dipole density,
# p = dipole moment, mu0 = mobility without disorder.
# Units inside: nm, eV, V/nm (1 MV/cm = 0.1 V/nm).
import numpy as np
from scipy import constants as const
from scipy.special import erf, k0, k1, logsumexp
from scipy.linalg import solve_banded

rng = np.random.default_rng(12345)
MVCM = 0.1
kB = const.k / const.e
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
debye = 1e-21 / const.c / const.e * 1e9                   # e nm

# ---------------- inputs (round model parameters) ----------------
eps, dens, moment, b = 3.0, 10.0, 1.0 * debye, 0.30
T_room, T_use, film = 300.0, 378.0, 100.0
mu_bare, carriers = 1e-6, 1e12                            # cm2/Vs, cm^-3
strength = coul * moment / eps                            # eV nm^2
A = 4 * np.pi / 3 * dens * strength**2                    # eV^2 nm
a = np.sqrt(np.pi) * b
sigma = np.sqrt(A / a)
beta = 1 / (kB * T_room)
s = beta * sigma


def corr_dipole(t):
    """Normalized covariance C/sigma^2 at distance t (in units of a)."""
    t = np.maximum(t, 1e-9)
    return erf(np.sqrt(np.pi) * t / 2) / t


def corr_short(t):
    """Short-range control with the same curvature at the origin."""
    return np.exp(-np.pi * t**2 / 12)


def log_mobility(disorder, tilt, corr=corr_dipole):
    """ln(mu/mu0) by quadrature; disorder = s, tilt = beta F a.

    The variable is u = beta F y on a logarithmic grid; its upper end lies
    far beyond the saddle u = s sqrt(tilt) for every case used here."""
    x = np.linspace(-30, np.log(2000.0), 12001)
    u = np.exp(x)
    expo = x - u + disorder**2 * (1 - corr(u / tilt))
    return -(logsumexp(expo) + np.log(x[1] - x[0]))


def saddle(disorder, z):
    return -disorder**2 + z - 0.5 * np.log(np.pi * z / 2)


def zval(field, bet=beta):
    return 2 * bet**1.5 * np.sqrt(A * field)


# ------- 1. covariance from real-space integration over dipoles -------
xi, wx = np.polynomial.legendre.leggauss(400)
xi, wx = (xi + 1) / 2, wx / 2
cth, wc = np.polynomial.legendre.leggauss(240)
R = (xi / (1 - xi))[:, None]
weight = 2 * np.pi * R**2 * (wx / (1 - xi)**2)[:, None] * wc[None, :]
axial = R * cth[None, :]
radial = R * np.sqrt(1 - cth[None, :]**2)


def cloud_field(zc):
    """Field of a unit Gaussian charge centred at height zc on the axis."""
    dz = axial - zc
    r = np.sqrt(dz**2 + radial**2)
    q = erf(r / np.sqrt(2) / b)
    q = q - np.sqrt(2 / np.pi) * r / b * np.exp(-r**2 / (2 * b**2))
    return q * dz / r**3, q * radial / r**3


cov_err = 0.0
for dist in (0.0, 0.4, 1.3, 4.0):
    f1, f2 = cloud_field(dist / 2), cloud_field(-dist / 2)
    direct = dens * strength**2 / 3 * np.sum(
        weight * (f1[0] * f2[0] + f1[1] * f2[1]))
    formula = sigma**2 * corr_dipole(dist / a)
    cov_err = max(cov_err, abs(direct / formula - 1))
assert cov_err < 1e-4


def dipole_exponents(dist):
    """ln<exp(beta dU)>: Gaussian value and value for discrete dipoles."""
    f1, f2 = cloud_field(dist / 2), cloud_field(-dist / 2)
    q = beta * strength * np.hypot(f1[0] - f2[0], f1[1] - f2[1])
    q = np.maximum(q, 1e-12)
    series = q**2 / 6 + q**4 / 120 + q**6 / 5040
    full = np.where(q < 0.1, series, np.sinh(q) / q - 1)
    return dens * np.sum(weight * q**2 / 6), dens * np.sum(weight * full)


# ------- 2. stationary master equation on sampled landscapes -------
def ring_speed(u, g, h):
    """v/D on a ring; u = beta U at the sites, g = beta F h, h = spacing."""
    du = np.roll(u, -1) - u - g
    right, left = np.exp(-du / 2) / h**2, np.exp(du / 2) / h**2
    m = len(u)
    band = np.zeros((3, m - 1))
    band[0, 1:] = left[1:m - 1]
    band[1] = -(right[1:] + left[:-1])
    band[2, :-1] = right[1:m - 1]
    rhs = np.zeros(m - 1)
    rhs[0] -= right[0]
    rhs[-1] -= left[-1]
    prob = np.concatenate(([1.0], solve_banded((1, 1), band, rhs)))
    current = right * prob - left * np.roll(prob, -1)
    return h * current.sum() / prob.sum()


def ring_filter(m, h):
    idx = np.arange(m)
    eig = np.fft.rfft(corr_dipole(np.minimum(idx, m - idx) * h)).real
    assert eig.min() > -1e-5 * eig.max()
    return np.sqrt(np.maximum(eig, 0))


def sample_ring(filt, m):
    return np.fft.irfft(np.fft.rfft(rng.standard_normal(m)) * filt, m)


s_mc, tilt_mc, h, m = 1.5, 0.3, 0.25, 2**15
filt = ring_filter(m, h)
inv = np.array([tilt_mc / ring_speed(s_mc * sample_ring(filt, m),
                                     tilt_mc * h, h) for _ in range(24)])
mc_mean, mc_err = inv.mean(), inv.std(ddof=1) / np.sqrt(len(inv))
mc_formula = np.exp(-log_mobility(s_mc, tilt_mc))
# 2 percent allows for the finite spacing of the sites
assert abs(mc_mean - mc_formula) < 4 * mc_err + 0.02 * mc_formula

# ------- 3. Bessel form, its slope, saddle point, upper bound -------
for tilt in (0.05, 0.5, 2.0):
    z = 2 * s * np.sqrt(tilt)
    pure = log_mobility(s, tilt, lambda t: 1 / t)
    assert abs(pure - (-s**2 - np.log(z * k1(z)))) < 1e-6
    assert log_mobility(s, tilt) <= pure + 1e-9
    up = log_mobility(s, tilt * 1.001, lambda t: 1 / t)
    dn = log_mobility(s, tilt * 0.999, lambda t: 1 / t)
    dz = 2 * s * (np.sqrt(tilt * 1.001) - np.sqrt(tilt * 0.999))
    assert abs((up - dn) / dz - k0(z) / k1(z)) < 1e-4
tilt = 400.0
z = 2 * s * np.sqrt(tilt)
pure = log_mobility(s, tilt, lambda t: 1 / t)
assert abs(saddle(s, z) - pure - 3 / (8 * z)) < 1e-4
assert abs(log_mobility(s, 1e-7) + s**2) < 1e-3           # ohmic limit

# ------- 4. the power of the field follows from the tail -------
powers = []
x = np.linspace(-2, 18, 400001)
for tail in (1, 2, 3):
    val = [-logsumexp(x - p * np.exp(x) - 1e12 * np.exp(-tail * x))
           - np.log(x[1] - x[0]) for p in (1.0, 1.2)]
    powers.append(np.log(val[1] / val[0]) / np.log(1.2))
    assert abs(powers[-1] - tail / (tail + 1)) < 0.005


def apparent_power(corr):
    lo, hi = [log_mobility(s, beta * e * MVCM * a, corr) + s**2
              for e in (0.1, 0.4)]
    return np.log(hi / lo) / np.log(4.0)


pow_dip, pow_short = apparent_power(corr_dipole), apparent_power(corr_short)
assert pow_short > pow_dip + 0.15

# ------- 5. worked example: window and straight-line fit -------
E_low = 1 / (beta**3 * A) / MVCM                          # z = 2
E_high = beta * sigma**2 / (4 * a) / MVCM                 # z = s^2
assert abs(zval(E_high * MVCM) / s**2 - 1) < 1e-10
fields = np.linspace(np.sqrt(0.1), 1.0, 25)**2            # MV/cm


def fit_slope(bet):
    y = np.array([log_mobility(bet * sigma, bet * e * MVCM * a)
                  for e in fields])
    c = np.polyfit(np.sqrt(fields), y, 1)
    return c[0], np.abs(y - np.polyval(c, np.sqrt(fields))).max()


gamma = zval(MVCM)                                        # per sqrt(MV/cm)
slope, bend = fit_slope(beta)
beta_use = 1 / (kB * T_use)
slope_use, bend_use = fit_slope(beta_use)
assert 0.75 < slope / gamma < 1.0 and bend < 0.2
assert slope_use / slope < 0.75                           # steeper than 1/T
eps_pf = coul * MVCM * (2 * beta / slope)**2
eps_sch = coul * MVCM * (beta / slope)**2

print(f"dipole moment: {moment/debye:.2f} D = {moment:.5f} e nm")
print(f"dipole density: {dens*1e21:.1e} cm^-3; permittivity {eps:.1f}")
print(f"carrier width b: {b:.2f} nm; core length a: {a:.4f} nm")
print(f"tail strength A: {A:.4e} eV^2 nm")
print(f"sigma: {sigma:.4f} eV; kT(300 K): {1/beta:.5f} eV")
print(f"s: {s:.3f}; s^2: {s**2:.3f}")
print(f"largest covariance error, direct/formula: {cov_err:.1e}")
print(f"ring test s={s_mc}, beta F a={tilt_mc}: mu0/mu sampled "
      f"{mc_mean:.3f} +- {mc_err:.3f}")
print(f"ring test, formula: {mc_formula:.3f}")
print("field powers for tails 1/y, 1/y^2, 1/y^3: "
      + ", ".join(f"{q:.4f}" for q in powers))
print(f"apparent power 0.1-0.4 MV/cm: dipolar {pow_dip:.3f}, "
      f"short-range {pow_short:.3f}")
print(f"window 300 K: {E_low:.4f} (z=2) to {E_high:.3f} (z=s^2) MV/cm")
print("E(MV/cm)  z  y*(nm)  ln(mu/mu0): integral, Bessel, saddle")
for e in (0.1, 0.25, 0.5, 1.0):
    F = e * MVCM
    z = zval(F)
    full = log_mobility(s, beta * F * a)
    sad = saddle(s, z)
    assert abs(full - sad) < 0.25
    print(f"{e:.2f}  {z:.3f}  {np.sqrt(beta*A/F):.3f}  {full:.3f}, "
          f"{-s**2-np.log(z*k1(z)):.3f}, {sad:.3f}")
print(f"leading slope 300 K: {gamma:.3f} per sqrt(MV/cm)")
print(f"fitted slope 0.1-1 MV/cm, 300 K: {slope:.3f} per sqrt(MV/cm)")
print(f"largest deviation from the line in ln mu: {bend:.3f}")
print(f"fitted slope 378 K: {slope_use:.3f} per sqrt(MV/cm)")
print(f"slope ratio 378/300 K: {slope_use/slope:.3f}; T^-1.5: "
      f"{(T_use/T_room)**-1.5:.3f}; T^-1: {T_room/T_use:.3f}")
print(f"upper window edge 378 K: {E_high*T_room/T_use:.3f} MV/cm")
print(f"apparent permittivity from ln(J/E) slope: Poole-Frenkel {eps_pf:.2f}, "
      f"Schottky {eps_sch:.2f}")
print(f"chosen mu0: {mu_bare:.1e} cm2/Vs; carriers {carriers:.1e} cm^-3")
for e in (0.1, 1.0):
    mu = mu_bare * np.exp(log_mobility(s, beta * e * MVCM * a))
    J = const.e * carriers * mu * e * 1e6
    print(f"E={e:.1f} MV/cm: mu {mu:.3e} cm2/Vs, J {J:.3e} A/cm2")

# ------- 6. size of neglected effects -------
for e in (0.25, 1.0):
    y = np.sqrt(beta * A / (e * MVCM))
    gauss, discrete = dipole_exponents(y)
    assert abs(gauss / (s**2 * (1 - corr_dipole(y / a))) - 1) < 1e-3
    print(f"E={e:.2f} MV/cm, exponent at y*: Gaussian {gauss:.3f}, "
          f"discrete dipoles {discrete:.3f}")

m = int(round(film / (h * a)))
filt = ring_filter(m, h)
lands = [s * sample_ring(filt, m) for _ in range(400)]
for e in (0.1, 1.0):
    tilt = beta * e * MVCM * a
    v = np.array([ring_speed(u, tilt * h, h) for u in lands]) / tilt
    ref = np.exp(log_mobility(s, tilt))
    print(f"{film:.0f} nm strands in parallel, E={e:.1f} MV/cm: mu/mu(1D "
          f"law) {v.mean()/ref:.2f} +- {v.std()/20/ref:.2f}")

side, boxes = 12, 6                                       # spacing = a
# Six boxes of 12 sites a side give only a rough comparison: the 1D averages
# are under-sampled, and the 3D gain still grows with the size of the box.
kk = 2 * np.pi * np.fft.fftfreq(side)
k2 = kk[:, None, None]**2 + kk[None, :, None]**2 + kk[None, None, :]**2
k2[0, 0, 0] = 1.0
spec = 4 * np.pi * s**2 * np.exp(-k2 / np.pi) / k2
spec[0, 0, 0] = 0.0
cov3 = np.fft.ifftn(spec).real
step = (cov3[0, 0, 0] - cov3[1, 0, 0]) / (s**2 * (1 - corr_dipole(1.0)))
assert abs(step - 1) < 0.15
site = np.arange(side**3).reshape(side, side, side)


def lattice_speed(u, g):
    """v/D along the field on a periodic cubic lattice of unit spacing."""
    M = np.zeros((side**3, side**3))
    i, flat = site.ravel(), u.ravel()
    for axis in range(3):
        j = np.roll(site, -1, axis).ravel()
        du = flat[j] - flat[i] - (g if axis == 0 else 0.0)
        fwd, bwd = np.exp(-du / 2), np.exp(du / 2)
        M[j, i] += fwd
        M[i, i] -= fwd
        M[i, j] += bwd
        M[j, j] -= bwd
        if axis == 0:
            keep = (j, fwd, bwd)
    M[0] = 1.0
    rhs = np.zeros(side**3)
    rhs[0] = 1.0
    prob = np.linalg.solve(M, rhs)
    return np.sum(keep[1] * prob[i] - keep[2] * prob[keep[0]])


g_test = 0.7
flat_speed = 2 * np.sinh(g_test / 2)
assert abs(ring_speed(np.zeros(12), g_test, 1.0) / flat_speed - 1) < 1e-9
cubes = [np.fft.ifftn(np.fft.fftn(rng.standard_normal((side,) * 3))
                      * np.sqrt(spec)).real for _ in range(boxes)]
logs = []
for e in (0.25, 1.0):
    g = beta * e * MVCM * a
    free = 2 * np.sinh(g / 2)
    v3 = np.array([lattice_speed(u, g) for u in cubes]) / free
    inv1 = np.array([free / ring_speed(u[:, i, j], g, 1.0) for u in cubes
                     for i in range(side) for j in range(side)])
    err = v3.std(ddof=1) / np.sqrt(boxes) / v3.mean()
    logs.append((np.log(v3.mean()), -np.log(inv1.mean())))
    print(f"lattice, E={e:.2f} MV/cm: ln(mu/mu_free) 3D {logs[-1][0]:.2f} "
          f"+- {err:.2f}, 1D {logs[-1][1]:.2f}")
gain3, gain1 = logs[1][0] - logs[0][0], logs[1][1] - logs[0][1]
print(f"lattice gain in ln mu, 0.25 to 1 MV/cm: 3D {gain3:.2f}, "
      f"1D {gain1:.2f}")
g = beta * MVCM * a
print(f"1 MV/cm: eEa/kT {g:.3f}; hop factor {2*np.sinh(g/2)/g:.3f}")
print(f"1 MV/cm: dipole alignment energy pE/kT {beta*moment*MVCM:.3f}")
space = const.e * carriers * 1e6 * film * 1e-9 / (const.epsilon_0 * eps)
print(f"space-charge field across {film:.0f} nm: {space/1e8:.2e} MV/cm")
barrier, mass = 2.5, 0.5
tunnel = (4 * np.sqrt(2 * mass * const.m_e) * (barrier * const.e)**1.5
          / (3 * const.hbar * const.e * 1e8))
print(f"tunnel exponent, {barrier} eV, {mass} m_e, 1 MV/cm: {tunnel:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
dipole moment: 1.00 D = 0.02082 e nm
dipole density: 1.0e+22 cm^-3; permittivity 3.0
carrier width b: 0.30 nm; core length a: 0.5317 nm
tail strength A: 4.1830e-03 eV^2 nm
sigma: 0.0887 eV; kT(300 K): 0.02585 eV
s: 3.431; s^2: 11.771
largest covariance error, direct/formula: 2.9e-14
ring test s=1.5, beta F a=0.3: mu0/mu sampled 3.805 +- 0.031
ring test, formula: 3.829
field powers for tails 1/y, 1/y^2, 1/y^3: 0.5000, 0.6669, 0.7518
apparent power 0.1-0.4 MV/cm: dipolar 0.590, short-range 0.969
window 300 K: 0.0413 (z=2) to 1.431 (z=s^2) MV/cm
E(MV/cm)  z  y*(nm)  ln(mu/mu0): integral, Bessel, saddle
0.10  3.112  4.023  -9.558, -9.557, -9.452
0.25  4.920  2.544  -7.946, -7.942, -7.873
0.50  6.959  1.799  -6.078, -6.058, -6.008
1.00  9.841  1.272  -3.486, -3.335, -3.299
leading slope 300 K: 9.841 per sqrt(MV/cm)
fitted slope 0.1-1 MV/cm, 300 K: 8.944 per sqrt(MV/cm)
largest deviation from the line in ln mu: 0.023
fitted slope 378 K: 5.900 per sqrt(MV/cm)
slope ratio 378/300 K: 0.660; T^-1.5: 0.707; T^-1: 0.794
upper window edge 378 K: 1.135 MV/cm
apparent permittivity from ln(J/E) slope: Poole-Frenkel 10.77, Schottky 2.69
chosen mu0: 1.0e-06 cm2/Vs; carriers 1.0e+12 cm^-3
E=0.1 MV/cm: mu 7.065e-11 cm2/Vs, J 1.132e-12 A/cm2
E=1.0 MV/cm: mu 3.063e-08 cm2/Vs, J 4.907e-09 A/cm2
E=0.25 MV/cm, exponent at y*: Gaussian 9.311, discrete dipoles 9.471
E=1.00 MV/cm, exponent at y*: Gaussian 6.864, discrete dipoles 7.059
100 nm strands in parallel, E=0.1 MV/cm: mu/mu(1D law) 16.74 +- 1.13
100 nm strands in parallel, E=1.0 MV/cm: mu/mu(1D law) 3.38 +- 0.11
lattice, E=0.25 MV/cm: ln(mu/mu_free) 3D -2.35 +- 0.27, 1D -5.36
lattice, E=1.00 MV/cm: ln(mu/mu_free) 3D -1.49 +- 0.13, 1D -2.17
lattice gain in ln mu, 0.25 to 1 MV/cm: 3D 0.86, 1D 3.20
1 MV/cm: eEa/kT 2.057; hop factor 1.186
1 MV/cm: dipole alignment energy pE/kT 0.081
space-charge field across 100 nm: 6.03e-06 MV/cm
tunnel exponent, 2.5 eV, 0.5 m_e, 1 MV/cm: 191
ALL CHECKS PASSED
```
